**Radial Hartree-Fock for He and Be with Numerov's formula**

The program solves the restricted Hartree-Fock equations for s shells on a logarithmic grid and obtains −2.861680 hartree for He and −14.573023 hartree for Be. `P` holds the radial orbitals, `occ` the shell occupations, `eps` the multiplier matrix, and $Y^k$ is the radial potential function of an orbital product. It asserts that $Y^k$ from the differential equation agrees with quadrature of its definition for $k=0,1,2$, and that the Fock action agrees with finite differences of the energy. It also asserts the virial theorem, nearly fourth-order convergence in the grid step from 400 to 1600 intervals, and agreement with pyscf calculations in an even-tempered Gaussian basis. For Be, two starting rotations give different off-diagonal multipliers and the same energy. For Be⁺ the multiplier is 0.009380 hartree, equal to the value from its integral formula, and rotating the orbitals raises the energy. The output lists the integrals from which both total energies can be added up by hand.

## Program and output

```python
"""Restricted Hartree-Fock for He (1s2) and Be (1s2 2s2) on a logarithmic grid.

Result under test: E(He) = -2.86168 hartree and E(Be) = -14.57302 hartree.
Symbols (Hartree atomic units):
  P[a]    radial orbital a, normalized so that the integral of P^2 dr is 1
  occ[a]  number of electrons in s shell a (at most one shell is open)
  Y^k     r * integral of r_<^k / r_>^(k+1) * rho(s) ds, with rho = P_a P_b
  eps     multiplier matrix: F_a P_a = sum_b eps[a,b] P_b
  lam     symmetric multipliers, lam[a,b] = occ[a] * eps[a,b]
Be+ (1s2 2s) is the contrast case whose off-diagonal multiplier must stay.
"""
from collections import namedtuple
import numpy as np
from scipy.linalg import solve_banded
from scipy.integrate import quad
from scipy.constants import physical_constants
from pyscf import gto, scf

Grid = namedtuple("Grid", "r h")
Result = namedtuple("Result", "P eps raw energy kinetic steps grid")
R_MIN, R_MAX = 1e-5, 40.0


def make_grid(intervals):
    x = np.linspace(np.log(R_MIN), np.log(R_MAX), intervals + 1)
    return Grid(np.exp(x), x[1] - x[0])


def overlap(A, B, g):
    """Matrix of integrals of A[a] B[b] dr, by an equal-weight sum in ln r."""
    return (A * g.r * g.h) @ B.T


def solve_numerov(q, s, beta, outer, h):
    """Solve u'' = q u - s with u ~ exp(beta x) inside and u = outer at the end."""
    t = h * h / 12
    band = np.zeros((3, len(q)))
    rhs = np.zeros(len(q))
    band[0, 2:] = 1 - t * q[2:]
    band[1, 1:-1] = -(2 + 10 * t * q[1:-1])
    band[2, :-2] = 1 - t * q[:-2]
    rhs[1:-1] = -t * (s[:-2] + 10 * s[1:-1] + s[2:])
    band[1, 0], band[0, 1] = 1.0, -np.exp(-beta * h)
    band[1, -1], rhs[-1] = 1.0, outer
    return solve_banded((1, 1), band, rhs)


def y_function(k, rho, g):
    """Y^k of the density rho from its Poisson-type differential equation."""
    end_value = np.sum(g.r**k * rho * g.r) * g.h / R_MAX**k
    u = solve_numerov(np.full(len(g.r), (k + 0.5)**2),
                      (2 * k + 1) * np.sqrt(g.r) * rho,
                      k + 0.5, end_value / np.sqrt(R_MAX), g.h)
    return np.sqrt(g.r) * u


def kinetic_action(p, g):
    """-p''/2, with the compact fourth-order second derivative in ln r."""
    f = p / np.sqrt(g.r)
    band = np.zeros((3, len(f)))
    band[0, 2:] = band[2, :-2] = 1 / 12
    band[1, 1:-1] = 10 / 12
    band[1, 0] = band[1, -1] = 1.0
    rhs = np.zeros(len(f))
    rhs[1:-1] = (f[:-2] - 2 * f[1:-1] + f[2:]) / g.h**2
    rhs[0] = f[0] / 4
    second = solve_banded((1, 1), band, rhs)
    return -0.5 * (second - f / 4) / g.r**1.5


def fock_parts(P, occ, Z, g):
    """Kinetic part and potential part of F_a P_a for every shell a."""
    n = len(P)
    kin = np.array([kinetic_action(p, g) for p in P])
    pot = np.zeros_like(P)
    Yd = [y_function(0, p * p, g) for p in P]
    for a in range(n):
        pot[a] = (-Z + (occ[a] - 1) * Yd[a]) * P[a]
        for b in range(n):
            if b != a:
                Yab = y_function(0, P[a] * P[b], g)
                pot[a] += occ[b] * (Yd[b] * P[a] - 0.5 * Yab * P[b])
    return kin, pot / g.r


def integrals(P, Z, g):
    """Kinetic T, one-electron I, and Slater integrals F0 and G0."""
    n = len(P)
    T = np.array([np.sum(p * kinetic_action(p, g) * g.r) * g.h for p in P])
    I = T - Z * np.sum(P * P, axis=1) * g.h
    F, G = np.zeros((n, n)), np.zeros((n, n))
    for a in range(n):
        for b in range(n):
            F[a, b] = np.sum(P[a]**2 * y_function(0, P[b]**2, g)) * g.h
            ab = P[a] * P[b]
            G[a, b] = np.sum(ab * y_function(0, ab, g)) * g.h
    return T, I, F, G


def total_energy(P, occ, Z, g):
    T, I, F, G = integrals(P, Z, g)
    E = np.dot(occ, I)
    for a in range(len(P)):
        E += occ[a] * (occ[a] - 1) / 2 * F[a, a]
        for b in range(a):
            E += occ[a] * occ[b] * (F[a, b] - G[a, b] / 2)
    return E, np.dot(occ, T)


def orthonormalize(P, g):
    w, v = np.linalg.eigh(overlap(P, P, g))
    return (v / np.sqrt(w)) @ v.T @ P


def rotate(P, angle):
    c, s = np.cos(angle), np.sin(angle)
    return np.array([[c, s], [-s, c]]) @ P


def multipliers(P, occ, Z, g):
    """raw[a,b] = <b|F_a|a>, and eps made from the symmetric mean."""
    kin, pot = fock_parts(P, occ, Z, g)
    raw = overlap(kin + pot, P, g)
    weighted = np.array(occ)[:, None] * raw
    eps = 0.5 * (weighted + weighted.T) / np.array(occ)[:, None]
    return raw, eps, kin, pot


def hartree_fock(Z, occ, intervals=1600, start_angle=0.0):
    g = make_grid(intervals)
    r = g.r
    P = np.array([r * np.exp(-(Z - 0.3) * r)])
    if len(occ) == 2:
        outer = r**2 * np.exp(-(Z - 2.05) / 2 * r)
        outer -= P[0] * np.sum(outer * P[0] * r) / np.sum(P[0]**2 * r)
        P = np.array([P[0], outer])
    P = orthonormalize(P, g)
    if len(occ) == 2:
        P = rotate(P, start_angle)
    for step in range(1, 601):
        raw, eps, kin, pot = multipliers(P, occ, Z, g)
        new = np.zeros_like(P)
        for a in range(len(P)):
            shift = min(eps[a, a], -0.1)
            source = eps[a] @ P - shift * P[a] - pot[a]
            f = solve_numerov(0.25 - 2 * shift * r**2,
                              2 * r**1.5 * source, 0.5, 0.0, g.h)
            new[a] = np.sqrt(r) * f
        new = orthonormalize(new, g)
        change = np.sqrt(np.trace(overlap(new - P, new - P, g)))
        P = new
        if change < 1e-9:
            break
    assert change < 1e-9, "orbital iteration did not converge"
    raw, eps, kin, pot = multipliers(P, occ, Z, g)
    E, T = total_energy(P, occ, Z, g)
    return Result(P, eps, raw, E, T, step, g)


def gaussian_reference(symbol, charge, spin):
    """Same physics in an even-tempered Gaussian s basis (no grid)."""
    shells = [[0, [0.02 * 2.0**k, 1.0]] for k in range(23)]
    mol = gto.M(atom=symbol + " 0 0 0", basis={symbol: shells},
                charge=charge, spin=spin, verbose=0)
    mf = scf.ROHF(mol) if spin else scf.RHF(mol)
    mf.conv_tol = 1e-10
    mf.max_cycle = 200
    mf.kernel()
    assert mf.converged
    return mf.e_tot, mf.mo_energy


# Y^k from the differential equation against quadrature of the definition
fine = make_grid(1600)
y_errors = []
for k in (0, 1, 2):
    def density(s, k=k):
        return s**(k + 2) * (1 - 0.4 * s) * np.exp(-1.5 * s)
    Yk = y_function(k, density(fine.r), fine)
    worst = 0.0
    for target in (0.1, 0.7, 2.0, 6.0):
        i = int(np.argmin(abs(fine.r - target)))
        ri = fine.r[i]
        inside = quad(lambda s: s**k * density(s), 0, ri, epsabs=1e-12)[0]
        outside = quad(lambda s: density(s) / s**(k + 1), ri, R_MAX,
                       epsabs=1e-12, limit=200)[0]
        worst = max(worst, abs(Yk[i] - inside / ri**k - ri**(k + 1) * outside))
    y_errors.append(worst)
assert max(y_errors) < 1e-6

# Self-consistent solutions
he = hartree_fock(2, [2])
be = hartree_fock(4, [2, 2])
be_turned = hartree_fock(4, [2, 2], start_angle=0.3)
ion = hartree_fock(4, [2, 1])
g = be.grid
assert abs(he.energy + 2.86168) < 6e-6
assert abs(be.energy + 14.57302) < 6e-6
for res in (he, be, be_turned, ion):
    assert abs(res.energy / res.kinetic + 1) < 1e-6      # virial theorem

# Full orbital equations hold pointwise, away from the artificial inner edge
residuals = []
for res, Z, occ in ((he, 2, [2]), (be_turned, 4, [2, 2]), (ion, 4, [2, 1])):
    kin, pot = fock_parts(res.P, occ, Z, res.grid)
    rest = (kin + pot - res.eps @ res.P) * (res.grid.r > 1e-3)
    residuals.append(np.sqrt(np.trace(overlap(rest, rest, res.grid))))
assert max(residuals) < 1e-5

# Fock action against finite differences of the energy functional
trial = g.r**2 * np.exp(-1.3 * g.r)
kin, pot = fock_parts(ion.P, [2, 1], 4, g)
for a, electrons in enumerate((2, 1)):
    step = np.zeros_like(ion.P)
    step[a] = 1e-4 * trial
    slope = (total_energy(ion.P + step, [2, 1], 4, g)[0]
             - total_energy(ion.P - step, [2, 1], 4, g)[0]) / 2e-4
    formula = 2 * electrons * np.sum(trial * (kin + pot)[a] * g.r) * g.h
    assert abs(slope - formula) < 1e-5

# Closed shells: multipliers depend on the start, the energy does not
assert abs(be.energy - be_turned.energy) < 1e-8
assert abs(be.eps[0, 1] - be_turned.eps[0, 1]) > 0.1
turned_energy = total_energy(rotate(be.P, 0.4), [2, 2], 4, g)[0]
assert abs(turned_energy - be.energy) < 1e-8
levels, vectors = np.linalg.eigh(be_turned.eps)
canonical = vectors.T @ be_turned.P
canonical_eps = multipliers(canonical, [2, 2], 4, g)[1]
assert abs(canonical_eps[0, 1]) < 1e-7

# Open shell: the rotation is fixed and the multiplier cannot vanish
rise = [total_energy(rotate(ion.P, t), [2, 1], 4, g)[0] - ion.energy
        for t in (-0.05, 0.05)]
assert min(rise) > 1e-4
lam_ion = ion.eps[1, 0]                     # occupation of 2s is one
assert abs(2 * ion.raw[0, 1] - ion.raw[1, 0]) < 1e-6
Y22 = y_function(0, ion.P[1]**2, g)
lam_formula = -np.sum(ion.P[0] * ion.P[1] * Y22) * g.h
assert abs(lam_ion - lam_formula) < 1e-6 and abs(lam_ion) > 1e-3

# Independent Gaussian-basis calculation
he_ref, he_levels = gaussian_reference("He", 0, 0)
be_ref, be_levels = gaussian_reference("Be", 0, 0)
ion_ref, _ = gaussian_reference("Be", 1, 1)
for ref, res in ((he_ref, he), (be_ref, be), (ion_ref, ion)):
    assert -1e-6 < ref - res.energy < 1e-5   # finite basis lies slightly above
assert abs(he_levels[0] - he.eps[0, 0]) < 2e-5
assert np.max(abs(be_levels[:2] - levels)) < 2e-5

# Nearly fourth-order convergence from 400 to 1600 intervals
sizes = (400, 800, 1600)
series = {"He": [hartree_fock(2, [2], n).energy for n in sizes],
          "Be": [hartree_fock(4, [2, 2], n).energy for n in sizes]}
ratios = {name: (e[0] - e[1]) / (e[1] - e[2]) for name, e in series.items()}
assert all(12 < ratio < 20 for ratio in ratios.values())

ev = physical_constants["Hartree energy in eV"][0]
T1, I1, F1, G1 = integrals(he.P, 2, he.grid)
T2, I2, F2, G2 = integrals(canonical, 4, g)
print(f"grid: r from {R_MIN:.0e} to {R_MAX:.0f} bohr, {len(g.r)} points")
print(f"grid step in ln r: {g.h:.6f}")
for k, err in enumerate(y_errors):
    print(f"largest error of Y^{k} against quadrature: {err:.1e}")
print(f"He iterations: {he.steps}")
print(f"He I(1s): {I1[0]:.6f} hartree")
print(f"He F0(1s,1s): {F1[0, 0]:.6f} hartree")
print(f"He orbital energy 1s: {he.eps[0, 0]:.6f} hartree")
print(f"He kinetic energy: {he.kinetic:.6f} hartree")
print(f"He total energy: {he.energy:.6f} hartree = {he.energy * ev:.4f} eV")
print(f"He Gaussian-basis energy: {he_ref:.6f} hartree")
print(f"Be iterations, plain start: {be.steps}")
print(f"Be iterations, start turned by 0.3 rad: {be_turned.steps}")
print(f"Be eps_12, plain start: {be.eps[0, 1]:.6f} hartree")
print(f"Be eps_11, turned start: {be_turned.eps[0, 0]:.6f} hartree")
print(f"Be eps_22, turned start: {be_turned.eps[1, 1]:.6f} hartree")
print(f"Be eps_12, turned start: {be_turned.eps[0, 1]:.6f} hartree")
print(f"Be energy difference of the starts: "
      f"{abs(be.energy - be_turned.energy):.1e} hartree")
print(f"Be canonical orbital energy 1s: {levels[0]:.6f} hartree")
print(f"Be canonical orbital energy 2s: {levels[1]:.6f} hartree")
print(f"Be Gaussian-basis 1s level: {be_levels[0]:.6f} hartree")
print(f"Be Gaussian-basis 2s level: {be_levels[1]:.6f} hartree")
print(f"Be I(1s): {I2[0]:.6f} hartree")
print(f"Be I(2s): {I2[1]:.6f} hartree")
print(f"Be F0(1s,1s): {F2[0, 0]:.6f} hartree")
print(f"Be F0(2s,2s): {F2[1, 1]:.6f} hartree")
print(f"Be F0(1s,2s): {F2[0, 1]:.6f} hartree")
print(f"Be G0(1s,2s): {G2[0, 1]:.6f} hartree")
print(f"Be kinetic energy: {be.kinetic:.6f} hartree")
print(f"Be total energy: {be.energy:.6f} hartree = {be.energy * ev:.4f} eV")
print(f"Be Gaussian-basis energy: {be_ref:.6f} hartree")
print(f"Be+ iterations: {ion.steps}")
print(f"Be+ total energy: {ion.energy:.6f} hartree")
print(f"Be+ Gaussian-basis energy: {ion_ref:.6f} hartree")
print(f"Be+ multiplier lambda_12: {lam_ion:.6f} hartree")
print(f"Be+ lambda_12 from Y_22 integral: {lam_formula:.6f} hartree")
print(f"Be+ energy rise, turned by -0.05 rad: {rise[0]:.6f} hartree")
print(f"Be+ energy rise, turned by +0.05 rad: {rise[1]:.6f} hartree")
for name in ("He", "Be"):
    for n, e in zip(sizes, series[name]):
        print(f"{name} energy with {n} intervals: {e:.9f} hartree")
    print(f"{name} ratio of successive differences: {ratios[name]:.2f}")
print("done: every assertion held")
```

Running it gives:

```
grid: r from 1e-05 to 40 bohr, 1601 points
grid step in ln r: 0.009501
largest error of Y^0 against quadrature: 1.8e-11
largest error of Y^1 against quadrature: 1.3e-10
largest error of Y^2 against quadrature: 4.0e-10
He iterations: 17
He I(1s): -1.943724 hartree
He F0(1s,1s): 1.025769 hartree
He orbital energy 1s: -0.917956 hartree
He kinetic energy: 2.861680 hartree
He total energy: -2.861680 hartree = -77.8703 eV
He Gaussian-basis energy: -2.861680 hartree
Be iterations, plain start: 18
Be iterations, start turned by 0.3 rad: 64
Be eps_12, plain start: -0.027433 hartree
Be eps_11, turned start: -4.364438 hartree
Be eps_22, turned start: -0.677502 hartree
Be eps_12, turned start: 1.221983 hartree
Be energy difference of the starts: 9.2e-14 hartree
Be canonical orbital energy 1s: -4.732670 hartree
Be canonical orbital energy 2s: -0.309270 hartree
Be Gaussian-basis 1s level: -4.732669 hartree
Be Gaussian-basis 2s level: -0.309270 hartree
Be I(1s): -7.942123 hartree
Be I(2s): -1.588961 hartree
Be F0(1s,1s): 2.272989 hartree
Be F0(2s,2s): 0.343227 hartree
Be F0(1s,2s): 0.480907 hartree
Be G0(1s,2s): 0.025349 hartree
Be kinetic energy: 14.573023 hartree
Be total energy: -14.573023 hartree = -396.5522 eV
Be Gaussian-basis energy: -14.573022 hartree
Be+ iterations: 68
Be+ total energy: -14.277395 hartree
Be+ Gaussian-basis energy: -14.277393 hartree
Be+ multiplier lambda_12: 0.009380 hartree
Be+ lambda_12 from Y_22 integral: 0.009380 hartree
Be+ energy rise, turned by -0.05 rad: 0.010836 hartree
Be+ energy rise, turned by +0.05 rad: 0.010836 hartree
He energy with 400 intervals: -2.861680017 hartree
He energy with 800 intervals: -2.861679993 hartree
He energy with 1600 intervals: -2.861679991 hartree
He ratio of successive differences: 15.65
Be energy with 400 intervals: -14.573023303 hartree
Be energy with 800 intervals: -14.573023095 hartree
Be energy with 1600 intervals: -14.573023081 hartree
Be ratio of successive differences: 15.28
done: every assertion held
```
